# Why randomly placed electrons and holes annihilate more slowly than inverse time: test program

```python
"""Diffusion-limited annihilation of equal numbers of two species in 3D.
Result under test: n(t) -> sqrt(n0/pi) * (8 pi D t)**(-3/4)
for independent Poisson initial positions, equal diffusion constants D,
no forces and no traps.  n: density of each species, n0: its initial value,
k = 8 pi D R: pair rate constant, R: contact radius,
delta = a - b: density difference, s = a + b: total density,
sigma: rms of delta after smoothing by diffusion.
Lattice tests use the lattice spacing as length unit and dimensionless time.
"""
import numpy as np
import scipy.fft as fft
from scipy import constants as const
from scipy.integrate import solve_bvp, solve_ivp, simpson
from scipy.special import gamma, gammaln

rng = np.random.default_rng(20)
pi = np.pi


def segregated_density(n0, D, t):
    return np.sqrt(n0 / pi) * (8 * pi * D * t) ** -0.75


def axis_cosines(L):
    full = np.cos(2 * pi * np.fft.fftfreq(L))
    half = np.cos(2 * pi * np.fft.rfftfreq(L))
    return full[:, None, None], full[None, :, None], half[None, None, :]


def apply_multiplier(field, multiplier):
    return fft.irfftn(fft.rfftn(field) * multiplier, s=field.shape)


def diffusion_multiplier(L, Dt):
    cx, cy, cz = axis_cosines(L)
    return (np.exp(-2 * Dt * (1 - cx)) * np.exp(-2 * Dt * (1 - cy))
            * np.exp(-2 * Dt * (1 - cz)))


# ---------- 1. Particles: random walks, annihilation on the same site ----------
def move(sites, L):
    """Each axis moves by -1, 0, 0 or +1 with equal chance: D = 1/4."""
    steps = np.array([-1, 0, 0, 1], dtype=np.int32)
    coins = rng.integers(0, 64, size=sites.size, dtype=np.uint8)
    x = (sites // (L * L) + steps[coins & 3]) % L
    y = (sites // L % L + steps[(coins >> 2) & 3]) % L
    z = (sites % L + steps[coins >> 4]) % L
    return ((x * L + y) * L + z).astype(np.int32)


Lp, n0p, Dp = 80, 100.0, 0.25
volume = Lp ** 3
all_sites = np.arange(volume, dtype=np.int32)
difference = rng.poisson(n0p, volume) - rng.poisson(n0p, volume)
initial_difference = difference.reshape(Lp, Lp, Lp).astype(float)
particle_total = {}
for step in range(1, 65):
    electrons = np.repeat(all_sites, np.maximum(difference, 0))
    holes = np.repeat(all_sites, np.maximum(-difference, 0))
    electrons, holes = move(electrons, Lp), move(holes, Lp)
    difference = (np.bincount(electrons, minlength=volume)
                  - np.bincount(holes, minlength=volume))
    if step in (8, 64):
        particle_total[step] = np.abs(difference).sum() / volume
cx, cy, cz = axis_cosines(Lp)
one_step = (1 + cx) * (1 + cy) * (1 + cz) / 8
smoothed = {t: apply_multiplier(initial_difference, one_step ** t)
            for t in (8, 64)}
particle_ratio = {t: particle_total[t] / np.abs(smoothed[t]).mean()
                  for t in (8, 64)}
particle_slope = np.log(particle_total[64] / particle_total[8]) / np.log(8)
final_difference = difference.reshape(Lp, Lp, Lp)
regression = (final_difference * smoothed[64]).sum() / (smoothed[64] ** 2).sum()
visits = np.arange(1, 2001)
returns = np.exp(3 * (gammaln(4 * visits + 1) - 2 * gammaln(2 * visits + 1)
                      - 4 * visits * np.log(2)))
k_particle = 1 / (1 + returns.sum() + 2 / np.sqrt(2000.5) / (2 * pi) ** 1.5)
particle_mean_field = 1 / (1 / n0p + k_particle * 64)
# the difference, given the initial positions, is the smoothed initial one
assert abs(regression - 1) < 0.03
assert particle_ratio[64] >= 1 and particle_ratio[64] < 1.4
assert particle_ratio[64] < particle_ratio[8]
assert -0.90 < particle_slope < -0.65      # finite box and finite time
assert particle_total[64] / 2 > 1.5 * particle_mean_field


# ---------- 2. Local rate equations in three dimensions ----------
def react(s, delta, k_dt):
    """Exact solution of ds/dt = -(k/2)(s^2 - delta^2) at fixed delta."""
    q = np.maximum(np.abs(delta), 1e-12)
    T = np.tanh(0.5 * k_dt * q)
    return (s + q * T) / (1 + s * T / q)


def rate_run(a, b, Da, Db, k, edges):
    """Symmetric splitting; returns mean s and its upper bound at edges[1:]."""
    L = a.shape[0]
    means, bounds = [], []
    bound, last_mid = (a + b).mean(), 0.0
    for start, end in zip(edges[:-1], edges[1:]):
        mid = 0.5 * (start + end)
        kernel_a = diffusion_multiplier(L, Da * (mid - last_mid))
        kernel_b = (kernel_a if Da == Db else
                    diffusion_multiplier(L, Db * (mid - last_mid)))
        a, b = apply_multiplier(a, kernel_a), apply_multiplier(b, kernel_b)
        delta = a - b
        s = react(a + b, delta, k * (end - start))
        rms = np.sqrt((delta ** 2).mean())
        bound = float(react(bound, rms, k * (end - start)))
        a, b = 0.5 * (s + delta), 0.5 * (s - delta)
        means.append(s.mean())
        bounds.append(bound)
        last_mid = mid
    return np.array(means), np.array(bounds)


def time_edges(growth, largest_step, t_end):
    """Steps proportional to time, then constant so that walls are resolved."""
    times = [0.0, 1e-4]
    while times[-1] < t_end:
        times.append(times[-1] + min(growth * times[-1], largest_step))
    times[-1] = t_end
    return np.array(times)


Lr, n0r, Dr, kr, t_end = 64, 1.0e4, 1.0, 1.0, 10.0
fine_step, coarse_step = 0.125, 0.25
a0 = rng.poisson(n0r, (Lr, Lr, Lr)).astype(float)
b0 = rng.poisson(n0r, (Lr, Lr, Lr)).astype(float)
edges = time_edges(0.15, fine_step, t_end)
s_mean, s_bound = rate_run(a0, b0, Dr, Dr, kr, edges)


def at_time(t, values, grid):
    return np.exp(np.interp(np.log(t), np.log(grid), np.log(values)))


early_t = 1e-3
early_n = at_time(early_t, s_mean, edges[1:]) / 2
early_mf = n0r / (1 + kr * n0r * early_t)
late_slope = np.log(s_mean[-1] / at_time(1.0, s_mean, edges[1:])) / np.log(10)
delta_end = apply_multiplier(a0 - b0, diffusion_multiplier(Lr, Dr * t_end))
abs_delta, rms_delta = np.abs(delta_end).mean(), delta_end.std()
assert abs(early_n / early_mf - 1) < 0.04
assert np.all(s_mean <= s_bound * (1 + 1e-9))
assert s_mean[-1] >= abs_delta
assert -0.90 < late_slope < -0.65          # finite box and finite time
# sampling error of the spatial mean in this box is about five per cent
assert abs(abs_delta / (2 * segregated_density(n0r, Dr, t_end)) - 1) < 0.20

# Domain wall: S = x + u, S'' = (S^2 - x^2)/2, symmetric about x = 0
x = np.linspace(0, 8, 161)
wall = solve_bvp(lambda x, u: np.vstack([u[1], 0.5 * u[0] * (u[0] + 2 * x)]),
                 lambda left, right: np.array([left[1] + 1, right[0]]),
                 x, np.vstack([1.2 * np.exp(-x), -1.2 * np.exp(-x)]), tol=1e-8)
assert wall.success
fine = np.linspace(0, 8, 2001)
wall_constant = 2 * simpson(wall.sol(fine)[0], x=fine)


def wall_excess(n0, D, k, t):
    """Mean of s - |delta| from the walls on the zero surfaces of delta."""
    sigma = np.sqrt(2 * n0) * (8 * pi * D * t) ** -0.75
    slope_rms = sigma / np.sqrt(4 * D * t)
    moment = slope_rms ** (4 / 3) * 2 ** (2 / 3) * gamma(13 / 6) / gamma(1.5)
    return wall_constant * (D / k) ** (2 / 3) * moment / (sigma * np.sqrt(2 * pi))


excess_run = s_mean[-1] - abs_delta
excess_theory = wall_excess(n0r, Dr, kr, t_end)

# Doubled late time step: the small excess must not depend on the step
edges_c = time_edges(0.20, coarse_step, t_end)
s_coarse, _ = rate_run(a0, b0, Dr, Dr, kr, edges_c)
excess_coarse = s_coarse[-1] - abs_delta
assert abs(excess_coarse / excess_run - 1) < 0.10
# leading order in wall width over domain size, which is about 0.2 here
assert abs(excess_run / excess_theory - 1) < 0.25

# Unequal diffusion constants with the same sum, hence the same k
s_unequal, _ = rate_run(a0, b0, 20 / 11, 2 / 11, kr, edges_c)
unequal_ratio = s_unequal[-1] / s_coarse[-1]
unequal_slope = (np.log(s_unequal[-1] / at_time(1.0, s_unequal, edges_c[1:]))
                 / np.log(10))


# ---------- 3. Pairs created close together instead of independently ----------
def pair_variance(n0, Dt, ell):
    return 2 * n0 * ((8 * pi * Dt) ** -1.5
                     - (8 * pi * Dt + 2 * pi * ell ** 2) ** -1.5)


Lg, n0g, ell_g, Dt_g = 64, 5.0, 3.0, 3.0
births = rng.integers(0, Lg, size=(3, rng.poisson(n0g * Lg ** 3)))
shift = np.rint(ell_g * rng.standard_normal(births.shape)).astype(int)
partners = (births + shift) % Lg
flat = [np.ravel_multi_index(tuple(p), (Lg,) * 3) for p in (births, partners)]
pair_delta = (np.bincount(flat[0], minlength=Lg ** 3)
              - np.bincount(flat[1], minlength=Lg ** 3)).reshape((Lg,) * 3)
pair_smoothed = apply_multiplier(pair_delta.astype(float),
                                 diffusion_multiplier(Lg, Dt_g))
pair_test = pair_smoothed.var() / pair_variance(n0g, Dt_g, ell_g)
assert abs(pair_test - 1) < 0.15           # sampling and lattice error

# ---------- 4. Coulomb forces: nonlinear drift-diffusion in a plane wave ----------
Nc, box, rc_test, t_c = 32, 10.0, 0.1, 4.0
kc_test = 8 * pi * rc_test                 # D = 1, initial density 1
wave = 2 * pi * np.fft.rfftfreq(Nc, box / Nc)
position = np.arange(Nc) * box / Nc


def derivative(f):
    spectrum = 1j * wave * np.fft.rfft(f)
    spectrum[-1] = 0
    return np.fft.irfft(spectrum, Nc)


def charged_rates(t, y):
    a, b = y[:Nc], y[Nc:]
    charge = np.fft.rfft(4 * pi * rc_test * (b - a))
    force = np.zeros_like(charge)
    force[1:-1] = charge[1:-1] / (1j * wave[1:-1])
    F = np.fft.irfft(force, Nc)
    loss = kc_test * a * b
    return np.concatenate([derivative(derivative(a) + a * F) - loss,
                           derivative(derivative(b) - b * F) - loss])


ripple = 1e-3 * np.cos(wave[1] * position)
charged = solve_ivp(charged_rates, (0, t_c),
                    np.concatenate([1 + ripple, 1 - ripple]),
                    rtol=1e-8, atol=1e-12)
assert charged.success
final_wave = charged.y[:Nc, -1] - charged.y[Nc:, -1]
survival = (np.fft.rfft(final_wave)[1] / np.fft.rfft(2 * ripple)[1]).real
survival_theory = np.exp(-wave[1] ** 2 * t_c) / (1 + kc_test * t_c)
assert abs(survival / survival_theory - 1) < 1e-3

# ---------- 5. Worked example; lengths in nm, times in s ----------
T, mobility, eps_r = 300.0, 0.1, 10.0      # K, cm2/Vs, relative
n0, R, film, pair_length = 1e-2, 1.0, 1e4, 5.0
kT = const.k * T
D_cm = mobility * kT / const.e
D = D_cm * 1e14
k = 8 * pi * D * R
t_cross = pi / (8 * D * n0 ** 2 * R ** 4)
n_cross = n0 ** 2 * R ** 3 / pi ** 2
assert abs(segregated_density(n0, D, t_cross) * k * t_cross - 1) < 1e-10
assert abs(n_cross * k * t_cross - 1) < 1e-10
t_late = 100 * t_cross
domain = np.sqrt(8 * pi * D * t_late)
count = n0 * domain ** 3
relative_excess = (wall_excess(n0, D, k, t_late)
                   / (2 * segregated_density(n0, D, t_late)))
local_slope = -0.75 - relative_excess / (1 + relative_excess) / 6
r_c = const.e ** 2 / (4 * pi * const.epsilon_0 * eps_r * kT) * 1e9
k_c = 8 * pi * D * r_c
pair_factor = np.sqrt(pair_variance(n0, D * t_late, pair_length)
                      / (2 * n0 * (8 * pi * D * t_late) ** -1.5))
trap_limit = 1 / (4 * pi * D * R * t_late)
N_band = 2 * (2 * pi * const.m_e * kT / const.h ** 2) ** 1.5 * 1e-27
free_path = 3 * D / (np.sqrt(8 * kT / (pi * const.m_e)) * 1e9)
cm3 = 1e21

print("PARTICLE SIMULATION (lattice units)")
print(f"box side {Lp}, n0 per site {n0p:.0f}, D {Dp}")
print(f"regression of difference on smoothed noise: {regression:.4f}")
print(f"exponent, steps 8 to 64: {particle_slope:.3f}")
print(f"s/<|delta|> at step 8: {particle_ratio[8]:.3f}")
print(f"s/<|delta|> at step 64: {particle_ratio[64]:.3f}")
print(f"n at step 64, per site: {particle_total[64] / 2:.4f}")
print(f"mean-field n at step 64, per site: {particle_mean_field:.4f}")
print("RATE EQUATIONS (lattice units)")
print(f"box side {Lr}, n0 {n0r:.0f}, D {Dr:.0f}, k {kr}")
print(f"n / mean-field n at t = {early_t}: {early_n / early_mf:.4f}")
print(f"exponent, t = 1 to 10: {late_slope:.3f}")
print(f"t = 10: lower bound <|delta|> = {abs_delta:.3f}")
print(f"t = 10: mean s = {s_mean[-1]:.3f}")
print(f"t = 10: upper bound on s = {s_bound[-1]:.3f}")
print(f"t = 10: rms delta = {rms_delta:.3f}")
print(f"t = 10: formula for <|delta|> = "
      f"{2 * segregated_density(n0r, Dr, t_end):.3f}")
print(f"wall constant c: {wall_constant:.4f}")
print(f"wall excess, run: {excess_run:.4f}, formula: {excess_theory:.4f}")
print(f"wall excess, late step {coarse_step} for {fine_step}: "
      f"{excess_coarse:.4f}")
print(f"10:1 diffusion constants: density ratio {unequal_ratio:.3f}")
print(f"10:1 diffusion constants: exponent {unequal_slope:.3f}")
print(f"close pairs: variance, run/formula: {pair_test:.3f}")
print(f"Coulomb wave survival, run: {survival:.6f}")
print(f"Coulomb wave survival, formula: {survival_theory:.6f}")
print("WORKED EXAMPLE (rough disordered-oxide regime)")
print(f"T {T:.0f} K, mobility {mobility} cm2/Vs, permittivity {eps_r:.0f}")
print(f"n0 {n0 * cm3:.1e} cm^-3, R {R:.1f} nm, film {film / 1e3:.0f} um")
print(f"D: {D_cm:.3e} cm2/s")
print(f"k: {k * 1e-21:.3e} cm3/s")
print(f"crossover time: {t_cross * 1e9:.2f} ns")
print(f"crossover density: {n_cross * cm3:.3e} cm^-3")
for multiple in (1, 10, 100):
    t = multiple * t_cross
    print(f"{multiple:3d} t_cross: mean field {cm3 * n0 / (1 + k * n0 * t):.3e},"
          f" segregated {cm3 * segregated_density(n0, D, t):.3e} cm^-3")
print("At 100 crossover times:")
print(f"time: {t_late * 1e6:.3f} us")
print(f"domain size sqrt(8 pi D t): {domain / 1e3:.3f} um")
print(f"initial electrons in that cube: {count:.3e}")
print(f"rms initial imbalance in it: {np.sqrt(2 * count):.3e}")
print(f"relative wall excess: {relative_excess:.3f}")
print(f"local exponent with walls: {local_slope:.3f}")
print("NEGLECTED EFFECTS")
print(f"Onsager radius: {r_c:.2f} nm")
print(f"Coulomb factor on delta at 100 t_cross: "
      f"{1 / (1 + k_c * n0 * t_late):.2e}")
print(f"charged-carrier n then: "
      f"{cm3 * n0 / (1 + k_c * n0 * t_late):.2e} cm^-3")
print(f"pairs born {pair_length:.0f} nm apart (rms per axis): "
      f"delta factor {pair_factor:.2e}")
print(f"film turns two-dimensional near: "
      f"{film ** 2 / (8 * pi * D) * 1e6:.1f} us")
print(f"trap density giving lifetime 100 t_cross: {trap_limit * cm3:.2e} cm^-3")
print(f"n0 / band density (free mass): {n0 / N_band:.2f}")
print(f"nominal free path (free mass): {free_path:.4f} nm")
print("all tests passed")
```

Running it gives:

```
PARTICLE SIMULATION (lattice units)
box side 80, n0 per site 100, D 0.25
regression of difference on smoothed noise: 1.0022
exponent, steps 8 to 64: -0.791
s/<|delta|> at step 8: 1.265
s/<|delta|> at step 64: 1.219
n at step 64, per site: 0.0736
mean-field n at step 64, per site: 0.0180
RATE EQUATIONS (lattice units)
box side 64, n0 10000, D 1, k 1.0
n / mean-field n at t = 0.001: 1.0018
exponent, t = 1 to 10: -0.834
t = 10: lower bound <|delta|> = 1.616
t = 10: mean s = 1.812
t = 10: upper bound on s = 2.121
t = 10: rms delta = 2.003
t = 10: formula for <|delta|> = 1.788
wall constant c: 1.9025
wall excess, run: 0.1957, formula: 0.1646
wall excess, late step 0.25 for 0.125: 0.1963
10:1 diffusion constants: density ratio 1.191
10:1 diffusion constants: exponent -0.877
close pairs: variance, run/formula: 1.056
Coulomb wave survival, run: 0.018651
Coulomb wave survival, formula: 0.018651
WORKED EXAMPLE (rough disordered-oxide regime)
T 300 K, mobility 0.1 cm2/Vs, permittivity 10
n0 1.0e+19 cm^-3, R 1.0 nm, film 10 um
D: 2.585e-03 cm2/s
k: 6.497e-09 cm3/s
crossover time: 15.19 ns
crossover density: 1.013e+16 cm^-3
  1 t_cross: mean field 1.012e+16, segregated 1.013e+16 cm^-3
 10 t_cross: mean field 1.013e+15, segregated 1.802e+15 cm^-3
100 t_cross: mean field 1.013e+14, segregated 3.204e+14 cm^-3
At 100 crossover times:
time: 1.519 us
domain size sqrt(8 pi D t): 3.142 um
initial electrons in that cube: 3.101e+08
rms initial imbalance in it: 2.490e+04
relative wall excess: 0.184
local exponent with walls: -0.776
NEGLECTED EFFECTS
Onsager radius: 5.57 nm
Coulomb factor on delta at 100 t_cross: 1.82e-06
charged-carrier n then: 1.82e+13 cm^-3
pairs born 5 nm apart (rms per axis): delta factor 4.89e-03
film turns two-dimensional near: 15.4 us
trap density giving lifetime 100 t_cross: 2.03e+14 cm^-3
n0 / band density (free mass): 0.40
nominal free path (free mass): 0.0072 nm
all tests passed
```
